# Coverage ratio of two irreversibly adsorbing species on shared sites: test program

```python
"""Result under test: two species A and B that adsorb irreversibly on a bare
surface with rates kA*f and kB*f (one common availability factor f) keep
thetaA/thetaB = kA/kB at all times and at saturation.
theta = fraction of sites held; k = sticking * flux / site density.
Example: Ce (A) and Gd (B) precursors dosed together on CeO2; round model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(12345)

# ---------- model inputs ----------
temperature = 523.0                       # K
pA_torr, pB_torr = 0.010, 0.001           # Torr
sA, sB = 1.0e-3, 2.0e-3                   # bare-surface sticking
site_density = 2.0                        # per nm^2
pulse = 1.0                               # s
ligands = 24 * 12.011 + 33 * 1.008        # three C8H11 groups, u
massA, massB = 140.116 + ligands, 157.25 + ligands
kT = const.k * temperature


def flux_per_nm2(p_torr, mass_u):
    """Molecules striking one nm^2 per second."""
    mass = mass_u * const.atomic_mass
    return p_torr * const.torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18


# The flux formula against the velocity integral of a Maxwell gas
mass_kg = massA * const.atomic_mass
thermal = np.sqrt(kT / mass_kg)
vz = np.linspace(0, 12 * thermal, 20001)
density = pA_torr * const.torr / kT
integrand = vz * np.exp(-vz**2 / (2 * thermal**2)) / (np.sqrt(2 * np.pi) * thermal)
flux_integral = density * np.sum((integrand[1:] + integrand[:-1]) / 2) * (vz[1] - vz[0])
fluxA, fluxB = flux_per_nm2(pA_torr, massA), flux_per_nm2(pB_torr, massB)
assert abs(flux_integral * 1e-18 / fluxA - 1) < 1e-5

kA, kB = sA * fluxA / site_density, sB * fluxB / site_density
k = kA + kB
ratio = kA / kB
xA, xB = kA / k, kB / k


def integrate(rates, times, start=(0.0, 0.0)):
    """Integrate coverages from time zero; returns one row per species."""
    sol = solve_ivp(rates, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y


# ---------- common availability factor: ratio and time laws ----------
K = 0.3
times = np.array([0.001, 0.01, 0.1, 0.3, 1.0, 3.0, 6.0])
factors = {
    "Langmuir": lambda t, a, b: 1 - a - b,
    "precursor": lambda t, a, b: (1 - a - b) / (1 + (K - 1) * (a + b)),
    "second order": lambda t, a, b: (1 - a - b)**2,
    "unequal repulsion": lambda t, a, b: (1 - a - b) * np.exp(-2 * a - 0.5 * b),
    "shared flux ramp": lambda t, a, b: (1 - a - b) * (1 - np.exp(-t / 0.1)),
}
runs = {}
worst_ratio_error = 0.0
for name, f in factors.items():
    runs[name] = integrate(lambda t, y: [kA * f(t, *y), kB * f(t, *y)], times)
    error = np.max(np.abs(runs[name][0] / runs[name][1] / ratio - 1))
    worst_ratio_error = max(worst_ratio_error, error)
assert worst_ratio_error < 1e-6

lang, prec = runs["Langmuir"], runs["precursor"]
assert np.allclose(lang[0], xA * (1 - np.exp(-k * times)), atol=1e-7)
assert np.allclose(lang[1], xB * (1 - np.exp(-k * times)), atol=1e-7)
total = prec.sum(axis=0)[:5]
assert np.allclose(-K * np.log(1 - total) - (K - 1) * total, k * times[:5], rtol=1e-4)

# A third species that blocks the same sites
kC = 0.5 * kA
three = integrate(lambda t, y: np.array([kA, kB, kC]) * (1 - sum(y)),
                  times, (0.0, 0.0, 0.0))
assert np.allclose(three[0] / three[1], ratio, rtol=1e-6)
assert three[0, -1] + three[1, -1] < 0.8

# ---------- precursor formula against a sampled hop sequence ----------
# Occupancy is redrawn independently at every hop, so this tests the algebra of
# the formula, not hopping between neighbouring sites of a fixed surface
bind, leave_empty, leave_filled, covered = 0.2, 0.1, 0.09, 0.6
walkers = alive = 400000
bound = 0
while alive:
    filled = rng.random(alive) < covered
    u = rng.random(alive)
    binds = ~filled & (u < bind)
    leaves = np.where(filled, u < leave_filled,
                      (u >= bind) & (u < bind + leave_empty))
    bound += int(binds.sum())
    alive -= int(binds.sum() + leaves.sum())
K_hop = leave_filled / (bind + leave_empty)
hop_formula = (bind / (bind + leave_empty) * (1 - covered)
               / (1 - covered + K_hop * covered))
hop_simulated = bound / walkers
assert abs(hop_simulated - hop_formula) < 0.004

# ---------- lattice with neighbour blocking, no rate equation ----------
sites = 300000
clockA = rng.exponential(1 / kA, sites)
clockB = rng.exponential(1 / kB, sites)
first = np.minimum(clockA, clockB)
occupied = [False] * sites
for i in np.argsort(first).tolist():
    # A refused first arrival stays refused, since neighbours never leave
    if not occupied[i - 1] and not occupied[(i + 1) % sites]:
        occupied[i] = True
occupied = np.array(occupied)
isA = clockA < clockB
lattice_rows = []
for t in (0.1, 0.3, np.inf):
    present = occupied & (first <= t)
    count = int(present.sum())
    countA = int((present & isA).sum())
    law = (1 - np.exp(-2 * (1 - np.exp(-k * t)))) / 2
    assert abs(count / sites - law) < 0.003
    assert abs(countA / count - xA) < 5 * np.sqrt(xA * xB / count)
    lattice_rows.append((t, count / sites, law, countA / (count - countA)))
block_n = occupied.reshape(600, 500).sum(axis=1)
block_A = (occupied & isA).reshape(600, 500).sum(axis=1)
variance_ratio = np.mean((block_A - block_n * xA)**2 / (block_n * xA * xB))
assert abs(variance_ratio - 1) < 0.25
patch_sites = int(round(site_density * 100))
patch_sd = np.sqrt(xA * xB / patch_sites)

# ---------- cases that break an assumption of the result ----------
late = np.array([1.0, 12.0])
pair = integrate(lambda t, y: [kA * (1 - sum(y)), kB * (1 - sum(y))**2], late)[:, -1]
pair_A = ratio * np.log(1 + 1 / ratio)
assert abs(pair[0] - pair_A) < 1e-6
pair_ratio = pair_A / (1 - pair_A)
assert abs(pair_ratio / ratio - 1) > 0.02

mobile = integrate(lambda t, y: [kA * (1 - sum(y)) / (1 + (K - 1) * sum(y)),
                                 kB * (1 - sum(y))], late)[:, -1]
mobile_A = kA / (kB * (K - 1)) * np.log((kA + kB * K) / (kA + kB))
assert abs(mobile[0] - mobile_A) < 1e-6
mobile_ratio = mobile_A / (1 - mobile_A)

delay = 0.020                             # s, B valve opens late
preload = 1 - np.exp(-kA * delay)
delayed = integrate(lambda t, y: [kA * (1 - sum(y)), kB * (1 - sum(y))],
                    late, (preload, 0.0))
assert np.allclose((delayed[0] - preload) / delayed[1], ratio, rtol=1e-6)
delay_ratio = (preload + (1 - preload) * xA) / ((1 - preload) * xB)
assert abs(delayed[0, -1] / delayed[1, -1] / delay_ratio - 1) < 1e-6

barrier, attempt = 1.6, 1e13              # eV, 1/s: round model values
desorb = attempt * np.exp(-barrier * const.e / kT)
des_times = np.array([pulse, 600.0])
des = integrate(lambda t, y: [kA * (1 - sum(y)),
                              kB * (1 - sum(y)) - desorb * y[1]], des_times)
des_formula = xB * np.exp(-desorb * xA * des_times[1])
assert abs(des[1, 1] / des_formula - 1) < 0.01
des_ratio = des[0] / des[1]

# ---------- gas depletion above a flat wafer ----------
# Rough estimate: diffusivity taken as mean free path * mean speed / 3
diameter, layer = 1.0e-9, 0.010           # m, rough molecule size; gas layer
free_path = kT / (np.sqrt(2) * np.pi * diameter**2
                  * (pA_torr + pB_torr) * const.torr)
lossA, lossB = (3 * s * layer / (4 * free_path) for s in (sA, sB))
wafer_factor = (1 + lossB) / (1 + lossA)

# ---------- gas depletion in a narrow hole, molecular flow ----------
# Diffusion model with the long-tube diffusivity; it also neglects the resistance
# of the mouth and uptake on the end face, and somewhat understates the depletion
aspect = 20.0
hA2, hB2 = 3 * sA * aspect**2, 3 * sB * aspect**2
cells = 60
dz = 1 / cells
laplace = (np.diag(np.full(cells, -2.0)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1)) / dz**2
laplace[-1, -2] = 2 / dz**2               # no flow through the closed end
source = np.zeros(cells)
source[0] = -1 / dz**2                    # unit relative flux at the mouth


def hole_profile(h2, empty):
    return np.linalg.solve(laplace - np.diag(h2 * empty), source)


def fill_hole(dt, end=6.0):
    """Coverages of A and B at the bottom after the hole has filled."""
    empty, a, b = np.ones(cells), np.zeros(cells), np.zeros(cells)
    for _ in range(int(round(end / dt))):
        rA = kA * hole_profile(hA2, empty)
        rB = kB * hole_profile(hB2, empty)
        taken = empty * (1 - np.exp(-(rA + rB) * dt))
        a += taken * rA / (rA + rB)
        b += taken * rB / (rA + rB)
        empty = empty - taken
    return a[-1], b[-1]


bare = np.ones(cells)
bottomA, bottomB = hole_profile(hA2, bare)[-1], hole_profile(hB2, bare)[-1]
assert abs(bottomA * np.cosh(np.sqrt(hA2)) - 1) < 1e-3
assert abs(bottomB * np.cosh(np.sqrt(hB2)) - 1) < 1e-3
coarse, fine = fill_hole(0.02), fill_hole(0.01)
hole_ratio = fine[0] / fine[1]
assert abs(coarse[0] / coarse[1] / hole_ratio - 1) < 0.01
assert sum(fine) > 0.999
assert 1 < hole_ratio / ratio < bottomA / bottomB

# ---------- printed numbers ----------
print(f"temperature {temperature:.0f} K, site density {site_density:.1f} per nm^2")
print(f"pressure A, B: {pA_torr:.3f}, {pB_torr:.3f} Torr")
print(f"mass A, B: {massA:.1f}, {massB:.1f} u")
print(f"sticking A, B: {sA:.4f}, {sB:.4f}")
print(f"flux A, B: {fluxA:.1f}, {fluxB:.1f} per nm^2 per s")
print(f"rate constant kA, kB, sum: {kA:.4f}, {kB:.4f}, {k:.4f} 1/s")
print(f"pressure ratio A/B: {pA_torr / pB_torr:.2f}")
print(f"rate-constant ratio kA/kB: {ratio:.4f}")
print(f"saturation shares A, B: {xA:.4f}, {xB:.4f}")
print(f"saturation density A, B: {xA*site_density:.3f}, {xB*site_density:.3f} per nm^2")
print(f"largest relative ratio error, {len(factors)} factors: {worst_ratio_error:.1e}")
print("Langmuir: time s, thetaA, thetaB, ratio")
for j in range(1, 5):
    print(f"  {times[j]:.2f} {lang[0,j]:.5f} {lang[1,j]:.5f} {lang[0,j]/lang[1,j]:.4f}")
print(f"precursor model, common K = {K:.1f}: time s, thetaA, thetaB, ratio")
for j in range(1, 5):
    print(f"  {times[j]:.2f} {prec[0,j]:.5f} {prec[1,j]:.5f} {prec[0,j]/prec[1,j]:.4f}")
print(f"third blocker, kC = {kC:.4f} 1/s: final A, B, ratio "
      f"{three[0,-1]:.4f}, {three[1,-1]:.4f}, {three[0,-1]/three[1,-1]:.4f}")
print(f"hopping test: pa {bind}, pb {leave_empty}, pb' {leave_filled}, theta {covered}")
print(f"  sticking simulated, formula: {hop_simulated:.4f}, {hop_formula:.4f}")
print(f"blocking lattice, {sites} sites: time s, theta, formula, ratio")
for t, seen, law, r in lattice_rows:
    print(f"  {t:.1f} {seen:.4f} {law:.4f} {r:.3f}")
print(f"block variance / binomial variance: {variance_ratio:.3f}")
print(f"10 nm x 10 nm patch: {patch_sites} sites, s.d. of A share {patch_sd:.4f}")
print("Neglected effects, ratio A/B (ideal value above):")
print(f"B needs two empty sites to land, random mixing, saturation: {pair_ratio:.4f}")
print(f"unequal mobility KA = {K:.1f}, KB = 1, saturation: {mobile_ratio:.4f}")
print(f"B late by {delay*1e3:.0f} ms: preload A {preload:.4f}, final ratio {delay_ratio:.4f}")
print(f"B desorption: barrier {barrier:.1f} eV, prefactor {attempt:.0e} 1/s")
print(f"  desorption rate {desorb:.3e} 1/s")
print(f"  ratio after {des_times[0]:.0f} s and {des_times[1]:.0f} s: "
      f"{des_ratio[0]:.4f}, {des_ratio[1]:.2f}")
print(f"  thetaB after {des_times[1]:.0f} s, integrated and formula: "
      f"{des[1,1]:.5f}, {des_formula:.5f}")
print(f"mean free path {free_path*1e3:.2f} mm (molecule size {diameter*1e9:.1f} nm)")
print(f"flat wafer, {layer*1e3:.0f} mm gas layer: initial flux-ratio factor {wafer_factor:.4f}")
print(f"hole, aspect ratio {aspect:.0f}: h^2 for A, B {hA2:.2f}, {hB2:.2f}")
print(f"  initial relative flux at bottom A, B: {bottomA:.4f}, {bottomB:.4f}")
print(f"  initial flux-ratio factor at bottom: {bottomA/bottomB:.3f}")
print(f"  saturated coverage ratio at bottom: {hole_ratio:.2f}")
print("every check passed")
```

It prints:

```
temperature 523 K, site density 2.0 per nm^2
pressure A, B: 0.010, 0.001 Torr
mass A, B: 461.6, 478.8 u
sticking A, B: 0.0010, 0.0020
flux A, B: 7149.0, 702.0 per nm^2 per s
rate constant kA, kB, sum: 3.5745, 0.7020, 4.2765 1/s
pressure ratio A/B: 10.00
rate-constant ratio kA/kB: 5.0919
saturation shares A, B: 0.8358, 0.1642
saturation density A, B: 1.672, 0.328 per nm^2
largest relative ratio error, 5 factors: 5.1e-14
Langmuir: time s, thetaA, thetaB, ratio
  0.01 0.03499 0.00687 5.0919
  0.10 0.29084 0.05712 5.0919
  0.30 0.60413 0.11865 5.0919
  1.00 0.82424 0.16187 5.0919
precursor model, common K = 0.3: time s, thetaA, thetaB, ratio
  0.01 0.03551 0.00697 5.0919
  0.10 0.33043 0.06489 5.0919
  0.30 0.74336 0.14599 5.0919
  1.00 0.83584 0.16415 5.0919
third blocker, kC = 1.7872 1/s: final A, B, ratio 0.5895, 0.1158, 5.0919
hopping test: pa 0.2, pb 0.1, pb' 0.09, theta 0.6
  sticking simulated, formula: 0.4599, 0.4598
blocking lattice, 300000 sites: time s, theta, formula, ratio
  0.1 0.2505 0.2507 5.109
  0.3 0.3820 0.3822 5.090
  inf 0.4327 0.4323 5.109
block variance / binomial variance: 0.976
10 nm x 10 nm patch: 200 sites, s.d. of A share 0.0262
Neglected effects, ratio A/B (ideal value above):
B needs two empty sites to land, random mixing, saturation: 10.4974
unequal mobility KA = 0.3, KB = 1, saturation: 7.9205
B late by 20 ms: preload A 0.0690, final ratio 5.5434
B desorption: barrier 1.6 eV, prefactor 1e+13 1/s
  desorption rate 3.819e-03 1/s
  ratio after 1 s and 600 s: 5.1071, 40.32
  thetaB after 600 s, integrated and formula: 0.02420, 0.02418
mean free path 1.11 mm (molecule size 1.0 nm)
flat wafer, 10 mm gas layer: initial flux-ratio factor 1.0067
hole, aspect ratio 20: h^2 for A, B 1.20, 2.40
  initial relative flux at bottom A, B: 0.6015, 0.4065
  initial flux-ratio factor at bottom: 1.480
  saturated coverage ratio at bottom: 6.30
every check passed
```
